# Evanescent Decay of Metal-Induced Gap States in a Two-Band Model: a program that tests the result

```python
"""Decay constant of metal-induced gap states in a symmetric two-band model.

Result under test, with E measured from midgap:
    kappa(E) = kappa0*sqrt(1-(2E/Eg)^2),   kappa0 = sqrt(m*Eg/2)/hbar
Eg: band gap; m: band-edge mass of both bands; the density of a gap state
falls as exp(-2*kappa*x) with distance x from the metal.
Main test: the local density of states (LDOS) of a chain joined to a metal,
found from its Green function with no use of complex wave vectors.
Units: eV, nm, masses in free-electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

HB2 = const.hbar**2 / const.m_e / const.e * 1e18   # hbar^2/m0 in eV nm^2
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
KT = const.k * 300 / const.e

# Rough typical values for AlN along the c axis
gap, mass = 6.0, 0.3
half = gap / 2
hv = np.sqrt(HB2 * gap / (2 * mass))               # hbar*v in eV nm
kappa0 = np.sqrt(mass * gap / 2 / HB2)


def kappa_formula(energy):
    return kappa0 * np.sqrt(1 - (2 * energy / gap)**2)


def two_band(k, alpha=0.0, velocity=hv):
    """Two-band Hamiltonian with an equal quadratic term in both bands."""
    return np.array([[half + alpha * k**2, velocity * k],
                     [velocity * k, -half + alpha * k**2]])


def decay_from_determinant(hamiltonian, energy):
    """Solve det(H(i*kappa)-E)=0 for the positive decay constant."""
    def det(kap):
        return np.linalg.det(hamiltonian(1j * kap) - energy * np.eye(2)).real
    return brentq(det, 0.0, 100.0)


def edge_masses(hamiltonian, step=0.01):
    """Conduction and valence masses from finite-difference curvature."""
    plus, zero, minus = [np.linalg.eigvalsh(hamiltonian(k))
                         for k in (step, 0.0, -step)]
    curvature = (plus - 2 * zero + minus) / step**2
    return HB2 / curvature[1], -HB2 / curvature[0]


def chain(period, cells):
    """Chain with site energies +-Eg/2 and equal hopping hbar*v/period."""
    hop = hv / period
    onsite = np.tile([half, -half], cells)
    link = np.full(2 * cells - 1, hop)
    return np.diag(onsite) + np.diag(link, 1) + np.diag(link, -1), hop


def cell_ldos(energy, period, cells, coupling=1.0, level=0.0):
    """LDOS per cell (1/eV) with a semi-infinite metal chain on the left."""
    ham, hop = chain(period, cells)
    shifted = energy - level
    surface_green = (shifted - 1j * np.sqrt(4 * hop**2 - shifted**2)) / (2 * hop**2)
    matrix = energy * np.eye(2 * cells) - ham.astype(complex)
    matrix[0, 0] -= (coupling * hop)**2 * surface_green
    green = np.linalg.inv(matrix)
    return (-np.diag(green).imag / np.pi).reshape(cells, 2).sum(axis=1)


def kappa_from_ldos(ldos, period, first, last):
    return np.log(ldos[first] / ldos[last]) / (2 * period * (last - first))


# Band-edge masses of the symmetric model
m_c, m_v = edge_masses(two_band)
assert abs(m_c / mass - 1) < 1e-4 and abs(m_v / mass - 1) < 1e-4

# Decay of the LDOS on a fine chain; the chain differs from the continuum
# by a relative (kappa*period)^2/24, about 2e-4 here
fine = 0.02
fractions = np.array([-0.45, -0.3, -0.2, -0.05, 0.0, 0.1, 0.25, 0.4, 0.45])
measured = np.array([kappa_from_ldos(cell_ldos(f * gap, fine, 400), fine, 25, 75)
                     for f in fractions])
assert np.allclose(measured, kappa_formula(fractions * gap), rtol=5e-4)
quad_c, lin_c, const_c = np.polyfit(fractions * gap, measured**2, 2)
peak_energy = -lin_c / (2 * quad_c)
peak_kappa = np.sqrt(const_c - lin_c**2 / (4 * quad_c))
assert abs(peak_energy) < 1e-3 * gap
assert abs(peak_kappa / kappa0 - 1) < 5e-4
coarse_kappa = kappa_from_ldos(cell_ldos(0.0, 2 * fine, 200), 2 * fine, 12, 37)
mesh_shift = measured[4] - coarse_kappa

# Without the metal the chain has no level in the gap
period = 0.25                                       # rough Al-N double layer
isolated_level = np.abs(np.linalg.eigvalsh(chain(period, 40)[0])).min()
assert isolated_level > half * (1 - 1e-9)

# Lattice law, and the metal changes amplitude but not decay
ldos_a = cell_ldos(0.0, period, 40)
ldos_b = cell_ldos(0.0, period, 40, coupling=0.5, level=2.0)
lattice_a = kappa_from_ldos(ldos_a, period, 0, 4)
lattice_b = kappa_from_ldos(ldos_b, period, 0, 4)
lattice_law = 2 / period * np.arcsinh(kappa0 * period / 2)
assert abs(lattice_a / lattice_law - 1) < 1e-6
assert abs(lattice_b / lattice_a - 1) < 1e-6
assert abs(ldos_b[0] / ldos_a[0] - 1) > 0.1
off_mid = 0.3 * gap
lattice_off = kappa_from_ldos(cell_ldos(off_mid, period, 40), period, 0, 4)
assert abs(lattice_off / (2 / period * np.arcsinh(
    kappa_formula(off_mid) * period / 2)) - 1) < 1e-6

# One-band limit close to the conduction edge
depth = 0.01
near_edge = decay_from_determinant(two_band, half - depth)
one_band_edge = np.sqrt(2 * mass * depth / HB2)
assert abs(near_edge / one_band_edge - 1) < 2e-3
one_band_mid = np.sqrt(2 * mass * half / HB2)

# Unequal masses: first the free-electron term, then a stronger asymmetry
asymmetric = []
for mc, mv in ((mass / (1 + mass), mass / (1 - mass)), (0.2, 0.6)):
    alpha = HB2 / 4 * (1 / mc - 1 / mv)
    speed = np.sqrt(HB2 * gap / 4 * (1 / mc + 1 / mv))

    def skewed(k, a=alpha, s=speed):
        return two_band(k, a, s)

    assert np.allclose(edge_masses(skewed), (mc, mv), rtol=1e-3)
    best = minimize_scalar(lambda e: -decay_from_determinant(skewed, e),
                           bounds=(-0.49 * gap, 0.49 * gap), method="bounded",
                           options={"xatol": 1e-7})
    reduced = mc * mv / (mc + mv)
    assert abs(-best.fun / np.sqrt(reduced * gap / HB2) - 1) < 1e-6
    assert abs(best.x + gap / 4 * (mv - mc) / (mv + mc)) < 1e-3
    mid_value = decay_from_determinant(skewed, 0.0)
    asymmetric.append((mc, mv, best.x, -best.fun, mid_value))

# Sum over in-plane wave vectors, for two kinds of in-plane dispersion
def isotropic(kz, kp):
    return np.array([[half, hv * (kz - 1j * kp)], [hv * (kz + 1j * kp), -half]])


def flat_valence(kz, kp):
    return np.array([[half + HB2 * kp**2 / (2 * mass), hv * kz], [hv * kz, -half]])


distance, dx = 0.5, 1e-3
nodes, weights = np.polynomial.legendre.leggauss(200)
k_plane, k_weight = 30 * (nodes + 1), 30 * weights
rate_formula = 2 * kappa0 + 2 / distance - 2 * kappa0 / (2 * kappa0 * distance + 1)
rates = []
for model in (isotropic, flat_valence):
    kappas = np.array([decay_from_determinant(lambda kz: model(kz, kp), 0.0)
                       for kp in k_plane])
    density = [np.sum(k_weight * k_plane * np.exp(-2 * kappas * x))
               for x in (distance - dx, distance + dx)]
    rates.append(np.log(density[0] / density[1]) / (2 * dx))
assert np.allclose(rates, rate_formula, rtol=1e-4)

# Sizes of further neglected effects
gap_change = 0.1                                    # rough thermal change, eV
field = 10.0                                        # rough breakdown scale, MV/cm
length = 1 / (2 * kappa0)
field_drop = field * 0.1 * length                   # 1 MV/cm = 0.1 V/nm
heavy_mass, heavy_offset = 3.5, 0.2                 # rough second valence band
heavy_kappa = np.sqrt(2 * heavy_mass * (half + heavy_offset) / HB2)
assert heavy_kappa > kappa0

print(f"Band gap (rough, AlN): {gap:.1f} eV")
print(f"Band-edge mass along c (rough): {mass:.2f} m0")
print(f"hbar^2/m0: {HB2:.5f} eV nm^2")
print(f"hbar*v: {hv:.4f} eV nm")
print(f"Masses from curvature, c and v: {m_c:.4f} {m_v:.4f} m0")
print(f"kappa0 from formula: {kappa0:.4f} 1/nm = {kappa0 * BOHR:.4f} 1/bohr")
print(f"Density decay length at midgap: {length:.4f} nm")
print("E from midgap (eV), kappa from LDOS, kappa from formula (1/nm):")
for f, kap in zip(fractions, measured):
    print(f"  {f * gap:6.2f}  {kap:.4f}  {kappa_formula(f * gap):.4f}")
print(f"Fine chain period: {fine:.2f} nm")
print(f"Shift of midgap kappa, period 0.04 to 0.02 nm: {mesh_shift:.5f} 1/nm")
print(f"Fitted peak energy: {peak_energy:.5f} eV")
print(f"Fitted peak kappa: {peak_kappa:.4f} 1/nm")
print(f"Isolated chain, level nearest midgap: {isolated_level:.4f} eV")
print(f"One-band kappa at midgap: {one_band_mid:.4f} 1/nm")
print(f"{depth:.2f} eV below Ec, two-band and one-band kappa: "
      f"{near_edge:.4f} {one_band_edge:.4f} 1/nm")
print(f"Lattice period (rough double layer): {period:.2f} nm")
print(f"Lattice kappa at midgap, metals A and B: {lattice_a:.4f} {lattice_b:.4f} 1/nm")
print(f"Lattice change of kappa0: {100 * (lattice_a / kappa0 - 1):.2f} %")
print(f"Midgap LDOS in cell 1, metals A and B: {ldos_a[0]:.4f} {ldos_b[0]:.4f} 1/eV")
print(f"Midgap LDOS in cell 5, metals A and B: {ldos_a[4]:.3e} {ldos_b[4]:.3e} 1/eV")
for name, row in zip(("Free-electron term", "Stronger asymmetry"), asymmetric):
    print(f"{name}, masses c and v: {row[0]:.3f} {row[1]:.3f} m0")
    print(f"  peak energy: {row[2]:.3f} eV")
    print(f"  kappa at peak and at midgap: {row[3]:.4f} {row[4]:.4f} 1/nm")
print(f"Distance for in-plane sum: {distance:.2f} nm")
print(f"Density decay rate there, k_par=0 only: {2 * kappa0:.3f} 1/nm")
print(f"  summed, isotropic and flat valence: {rates[0]:.3f} {rates[1]:.3f} 1/nm")
print(f"  summed, formula: {rate_formula:.3f} 1/nm")
for trial in (0.25, 0.35):
    print(f"kappa0 for mass {trial:.2f} m0: {np.sqrt(trial * half / HB2):.4f} 1/nm")
print(f"Gap lowered by {gap_change:.1f} eV at fixed v, change of kappa0: "
      f"{100 * ((gap - gap_change) / (2 * hv) / kappa0 - 1):.2f} %")
print(f"kT at 300 K: {KT:.5f} eV")
print(f"Change of kappa at kT from midgap: {100 * (kappa_formula(KT) / kappa0 - 1):.4f} %")
print(f"Field (rough breakdown scale): {field:.0f} MV/cm")
print(f"  energy drop over decay length: {field_drop:.4f} eV")
print(f"  change of kappa for that shift: "
      f"{100 * (kappa_formula(field_drop) / kappa0 - 1):.3f} %")
print(f"Heavy band (rough), mass and depth below Ev: {heavy_mass:.1f} m0 {heavy_offset:.1f} eV")
print(f"  its one-band kappa at midgap: {heavy_kappa:.2f} 1/nm")
print("all good")
```

Running it gives:

```
Band gap (rough, AlN): 6.0 eV
Band-edge mass along c (rough): 0.30 m0
hbar^2/m0: 0.07620 eV nm^2
hbar*v: 0.8729 eV nm
Masses from curvature, c and v: 0.3000 0.3000 m0
kappa0 from formula: 3.4367 1/nm = 0.1819 1/bohr
Density decay length at midgap: 0.1455 nm
E from midgap (eV), kappa from LDOS, kappa from formula (1/nm):
   -2.70  1.4980  1.4980
   -1.80  2.7490  2.7494
   -1.20  3.1493  3.1498
   -0.30  3.4188  3.4195
    0.00  3.4360  3.4367
    0.60  3.3667  3.3673
    1.50  2.9759  2.9763
    2.40  2.0619  2.0620
    2.70  1.4980  1.4980
Fine chain period: 0.02 nm
Shift of midgap kappa, period 0.04 to 0.02 nm: 0.00202 1/nm
Fitted peak energy: 0.00000 eV
Fitted peak kappa: 3.4361 1/nm
Isolated chain, level nearest midgap: 3.0031 eV
One-band kappa at midgap: 4.8603 1/nm
0.01 eV below Ec, two-band and one-band kappa: 0.2804 0.2806 1/nm
Lattice period (rough double layer): 0.25 nm
Lattice kappa at midgap, metals A and B: 3.3389 3.3389 1/nm
Lattice change of kappa0: -2.85 %
Midgap LDOS in cell 1, metals A and B: 0.0396 0.0146 1/eV
Midgap LDOS in cell 5, metals A and B: 4.979e-05 1.833e-05 1/eV
Free-electron term, masses c and v: 0.231 0.429 m0
  peak energy: -0.450 eV
  kappa at peak and at midgap: 3.4367 3.3995 1/nm
Stronger asymmetry, masses c and v: 0.200 0.600 m0
  peak energy: -0.750 eV
  kappa at peak and at midgap: 3.4367 3.3396 1/nm
Distance for in-plane sum: 0.50 nm
Density decay rate there, k_par=0 only: 6.873 1/nm
  summed, isotropic and flat valence: 9.324 9.324 1/nm
  summed, formula: 9.324 1/nm
kappa0 for mass 0.25 m0: 3.1373 1/nm
kappa0 for mass 0.35 m0: 3.7121 1/nm
Gap lowered by 0.1 eV at fixed v, change of kappa0: -1.67 %
kT at 300 K: 0.02585 eV
Change of kappa at kT from midgap: -0.0037 %
Field (rough breakdown scale): 10 MV/cm
  energy drop over decay length: 0.1455 eV
  change of kappa for that shift: -0.118 %
Heavy band (rough), mass and depth below Ev: 3.5 m0 0.2 eV
  its one-band kappa at midgap: 17.15 1/nm
all good
```
